# Minimum Width for a Bound State Beside One Finite Oxide Barrier: test program

```python
"""
Result under test: a well of width L between a hard wall and a thick barrier
of height V0 has a bound state only if L > L_min = pi*hbar/(2*sqrt(2*m_w*V0)),
whatever the barrier mass m_b.
Symbols: m_w, m_b = well and barrier masses (units of the electron mass m0),
k0 = sqrt(2*m_w*V0)/hbar, C = hbar^2/(2*m0) in eV nm^2.
Energies are in eV and lengths in nm. The independent road is diagonalization
of -C d/dx (1/m) d/dx + V on a grid, with hard walls at both outer ends.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

C = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # Gaussian e^2, eV nm
KT = const.k * 300.0 / const.e

# Rough typical values for the named oxides
m_w, m_b, V0 = 0.20, 0.34, 0.40
wall_height, wall_mass = 3.5, 0.40
barrier_thickness = 10.0
alpha = 0.4                    # nonparabolicity, 1/eV
offset_spread = 0.05           # eV
field = 0.05                   # V/nm, equal to 0.5 MV/cm
eps_well, eps_wall = 9.0, 3.9
layer_spacing = 0.3            # nm
film = 2.0                     # nm
test_masses = (0.10, m_b, 1.00)


def minimum_width(mass, height):
    return np.pi / 2 * np.sqrt(C / (mass * height))


def hamiltonian(layers):
    """Tridiagonal matrix; layer = (thickness, mass, potential, cells)."""
    h = np.concatenate([np.full(n, t / n) for t, m, v, n in layers])
    mass = np.concatenate([np.full(n, m) for t, m, v, n in layers])
    pot = np.concatenate([np.full(n, v) for t, m, v, n in layers])
    stiff = C / (mass * h)
    weight = (h[:-1] + h[1:]) / 2
    diag = (stiff[:-1] + stiff[1:]
            + (pot * h)[:-1] / 2 + (pot * h)[1:] / 2) / weight
    off = -stiff[1:-1] / np.sqrt(weight[:-1] * weight[1:])
    return diag, off


def lowest_level(layers):
    d, o = hamiltonian(layers)
    return eigh_tridiagonal(d, o, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


def grid_threshold(mw, mb, floor, top, thickness, left=()):
    """Width at which the lowest grid level meets the barrier top."""
    def gap(width):
        layers = list(left) + [(width, mw, floor, 200),
                               (thickness, mb, top, 1500)]
        return lowest_level(layers) - top
    return brentq(gap, 0.3, 4.0, xtol=1e-9)


def thick_threshold(mw, mb, floor, top, left=()):
    """Removes the leading 1/thickness effect of the outer hard wall."""
    return (2 * grid_threshold(mw, mb, floor, top, 120.0, left)
            - grid_threshold(mw, mb, floor, top, 60.0, left))


def binding_energy(width, mb):
    """V0 - E of the lowest state, from the matching equation."""
    k0 = np.sqrt(m_w * V0 / C)

    def mismatch(phase):
        k = phase / width
        kappa = np.sqrt(max(mb * (V0 - C * k * k / m_w) / C, 0.0))
        return k * np.cos(phase) + m_w / mb * kappa * np.sin(phase)
    phase = brentq(mismatch, np.pi / 2, min(np.pi, k0 * width),
                   xtol=1e-15, rtol=1e-15)
    return V0 - C * (phase / width)**2 / m_w


k0 = np.sqrt(m_w * V0 / C)
L_min = minimum_width(m_w, V0)

# Threshold by diagonalization for three barrier masses
found = [thick_threshold(m_w, mb, 0.0, V0) for mb in test_masses]
for width in found:
    assert abs(width / L_min - 1) < 1e-4

# Number of bound states below and above the first two thresholds
counts = []
for ratio in (0.9, 1.1, 2.9, 3.1):
    row = []
    for mb in test_masses:
        d, o = hamiltonian([(ratio * L_min, m_w, 0.0, 300),
                            (60.0, mb, V0, 2000)])
        levels = eigh_tridiagonal(d, o, eigvals_only=True,
                                  select='v', select_range=(0.0, V0))
        row.append(len(levels))
    assert len(set(row)) == 1
    counts.append(row[0])
assert counts == [0, 1, 1, 2]

# Binding energies: matching equation against diagonalization
bindings = [binding_energy(film, mb) for mb in test_masses]
for mb, value in zip(test_masses, bindings):
    level = lowest_level([(film, m_w, 0.0, 400), (60.0, mb, V0, 3000)])
    assert abs(V0 - level - value) < 1e-4
assert bindings[0] < bindings[1] < bindings[2]

# Leading binding law close to threshold; its error shrinks with the excess
for mb in test_masses:
    for excess, tolerance in ((1e-3, 2e-2), (1e-4, 2e-3)):
        law = V0 * mb / m_w * (k0 * excess * L_min)**2
        exact = binding_energy(L_min * (1 + excess), mb)
        assert abs(exact / law - 1) < tolerance
near_width = 1.01 * L_min
near_exact = binding_energy(near_width, m_b)
near_law = V0 * m_b / m_w * (k0 * 0.01 * L_min)**2

# In-plane motion brings the barrier mass back
def moving_width(eps, mb):
    return minimum_width(m_w, V0 - eps * (1 - m_w / mb))


for mb in test_masses:
    eps = 0.1
    grid = thick_threshold(m_w, mb, eps, V0 + eps * m_w / mb)
    assert abs(grid / moving_width(eps, mb) - 1) < 1e-4
L_moving = moving_width(KT, m_b)

# Finite barrier thickness also brings it back
def closed_width(mb):
    return (np.pi / 2 + np.arctan(m_w / (mb * k0 * barrier_thickness))) / k0


for mb in test_masses:
    grid = grid_threshold(m_w, mb, 0.0, V0, barrier_thickness)
    assert abs(grid / closed_width(mb) - 1) < 1e-4
L_closed = closed_width(m_b)

# Finite first wall: its own mass matters, the barrier mass does not
L_soft = np.arctan(np.sqrt(m_w * (wall_height - V0)
                           / (wall_mass * V0))) / k0
for mb in test_masses:
    grid = thick_threshold(m_w, mb, 0.0, V0,
                           [(3.0, wall_mass, wall_height, 600)])
    assert abs(grid / L_soft - 1) < 5e-4   # grid error in the steep wall

# Nonparabolic well: E*(1+alpha*E) = C*k^2/m_w, mass taken at E = V0
L_nonpar = L_min / np.sqrt(1 + alpha * V0)
grid = thick_threshold(m_w * (1 + alpha * V0), m_b, 0.0, V0)
assert abs(grid / L_nonpar - 1) < 1e-4


# Gate field inside the well only, pulling electrons to the hard wall.
# Start flat at the barrier edge and march to the first zero.
def field_width(f):
    def slope(y, s):
        return [s[1], -(m_w / C) * (V0 + f * y) * s[0]]

    def node(y, s):
        return s[0]
    node.terminal = True
    run = solve_ivp(slope, (0, 5), [1.0, 0.0], events=node,
                    rtol=1e-10, atol=1e-12)
    return run.t_events[0][0]


assert abs(field_width(0.0) / L_min - 1) < 1e-7
L_field = field_width(field)

L_thermal = brentq(lambda w: binding_energy(w, m_b) - KT,
                   1.001 * L_min, 3.0)
density = eps_well * field / (4 * np.pi * E2)         # 1/nm^2
fermi = 2 * np.pi * C * density / m_w                 # one spin-paired subband
image = (E2 * (eps_well - eps_wall)
         / (4 * eps_well * (eps_well + eps_wall) * L_min / 2))


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


def show_width(label, value):
    change = 100 * (value / L_min - 1)
    print(f"{label}: {value:.3f} nm ({change:+.1f} %)")


show("Well mass", m_w, "m0", 2)
show("Barrier mass", m_b, "m0", 2)
show("Barrier height V0", V0, "eV", 2)
show("hbar^2/(2 m0)", C, "eV nm^2", 5)
show("k0", k0, "1/nm", 4)
show("Minimum width L_min", L_min, "nm", 4)
show("Minimum width L_min", 10 * L_min, "angstrom", 2)
show("Second-state threshold 3 L_min", 3 * L_min, "nm")
for mb, width in zip(test_masses, found):
    show(f"Threshold by diagonalization, m_b={mb:.2f} m0", width, "nm", 4)
print("Bound states at L/L_min = 0.9, 1.1, 2.9, 3.1:", *counts)
show("Example channel width", film, "nm", 1)
for mb, value in zip(test_masses, bindings):
    show(f"Binding in example channel, m_b={mb:.2f} m0", 1e3 * value,
         "meV", 1)
show("Binding at 1.01 L_min, matching equation", 1e3 * near_exact, "meV", 4)
show("Binding at 1.01 L_min, leading law", 1e3 * near_law, "meV", 4)
show("kT at 300 K", 1e3 * KT, "meV", 1)
show("Width where binding equals kT", L_thermal, "nm")
print("Neglected effects (change relative to L_min in brackets)")
show("SiO2 step height, rough", wall_height, "eV", 1)
show("SiO2 mass, rough", wall_mass, "m0", 2)
show_width("L_min with finite SiO2 step", L_soft)
show("Barrier thickness", barrier_thickness, "nm", 0)
show_width("L_min with this thickness and outer hard wall", L_closed)
show_width("L_min with in-plane energy kT", L_moving)
show("Nonparabolicity, rough", alpha, "1/eV", 1)
show_width("L_min with nonparabolic well", L_nonpar)
show("Offset spread, rough", 1e3 * offset_spread, "meV", 0)
show_width("L_min, offset lowered by spread",
           minimum_width(m_w, V0 - offset_spread))
show_width("L_min, offset raised by spread",
           minimum_width(m_w, V0 + offset_spread))
show("Gate field in channel", 10 * field, "MV/cm", 2)
show_width("L_min with this field in the well only", L_field)
show("Dielectric constant of channel, rough", eps_well, "(no unit)", 1)
show("Dielectric constant of SiO2, rough", eps_wall, "(no unit)", 1)
show("Field in SiO2", 10 * field * eps_well / eps_wall, "MV/cm", 2)
show("Sheet density from field", 100 * density, "1e12/cm2", 2)
show("Fermi energy of that density", 1e3 * fermi, "meV", 1)
show("Image energy at mid-well, L = L_min", 1e3 * image, "meV", 1)
show("Atomic layer spacing, rough", layer_spacing, "nm", 1)
show("Atomic layers in L_min", L_min / layer_spacing, "layers", 1)
print("success")
```

Printed output:

```
Well mass: 0.20 m0
Barrier mass: 0.34 m0
Barrier height V0: 0.40 eV
hbar^2/(2 m0): 0.03810 eV nm^2
k0: 1.4491 1/nm
Minimum width L_min: 1.0840 nm
Minimum width L_min: 10.84 angstrom
Second-state threshold 3 L_min: 3.252 nm
Threshold by diagonalization, m_b=0.10 m0: 1.0840 nm
Threshold by diagonalization, m_b=0.34 m0: 1.0840 nm
Threshold by diagonalization, m_b=1.00 m0: 1.0840 nm
Bound states at L/L_min = 0.9, 1.1, 2.9, 3.1: 0 1 1 2
Example channel width: 2.0 nm
Binding in example channel, m_b=0.10 m0: 134.7 meV
Binding in example channel, m_b=0.34 m0: 176.1 meV
Binding in example channel, m_b=1.00 m0: 208.2 meV
Binding at 1.01 L_min, matching equation: 0.1610 meV
Binding at 1.01 L_min, leading law: 0.1678 meV
kT at 300 K: 25.9 meV
Width where binding equals kT: 1.263 nm
Neglected effects (change relative to L_min in brackets)
SiO2 step height, rough: 3.5 eV
SiO2 mass, rough: 0.40 m0
L_min with finite SiO2 step: 0.760 nm (-29.9 %)
Barrier thickness: 10 nm
L_min with this thickness and outer hard wall: 1.112 nm (+2.6 %)
L_min with in-plane energy kT: 1.099 nm (+1.4 %)
Nonparabolicity, rough: 0.4 1/eV
L_min with nonparabolic well: 1.006 nm (-7.2 %)
Offset spread, rough: 50 meV
L_min, offset lowered by spread: 1.159 nm (+6.9 %)
L_min, offset raised by spread: 1.022 nm (-5.7 %)
Gate field in channel: 0.50 MV/cm
L_min with this field in the well only: 1.063 nm (-1.9 %)
Dielectric constant of channel, rough: 9.0 (no unit)
Dielectric constant of SiO2, rough: 3.9 (no unit)
Field in SiO2: 1.15 MV/cm
Sheet density from field: 2.49 1e12/cm2
Fermi energy of that density: 29.8 meV
Image energy at mid-well, L = L_min: 29.2 meV
Atomic layer spacing, rough: 0.3 nm
Atomic layers in L_min: 3.6 layers
success
```
